**On "the beam carries an extra factor of $v$."** Let gallium vapour in an oven be Maxwellian at temperature $T$, and let atoms leave through a small orifice without collisions. The density of atoms with speeds in $dv$ and directions in $d\Omega$ is proportional to $v^2e^{-v^2/a^2}dv\,d\Omega$, with $a=\sqrt{2kT/m}$. The number crossing the orifice per unit time gains a factor $v\cos\theta$. At fixed direction the normalised flux distribution is therefore

$$I(v)=\frac{2v^3}{a^4}e^{-v^2/a^2}.$$

It peaks at $\sqrt{3kT/m}$. Its mean speed is $\tfrac{3\pi}{8}$ times the oven gas mean $2a/\sqrt\pi$. Since $\langle v^2\rangle=2a^2$, the mean kinetic energy is $2kT$.

**On "the signal after a short gate."** A gate open at $t=0$, for a time taken as zero, passes atoms distributed as $I(v)$. After free flight, those between $z$ and $z+dz$ have speeds between $z/t$ and $(z+dz)/t$. At distance $L$ the density per unit length, for one atom passed, is

$$\rho(t)=\frac{I(L/t)}{t}=\frac{2L^3}{a^4t^4}e^{-L^2/a^2t^2}.$$

The arrival rate is $(L/t)\rho$, which goes as $t^{-5}$ with the same exponential. Laser fluorescence is taken here to count atoms in a thin probe volume with equal efficiency at all speeds, so its signal follows $\rho$.

**On "read the speed off the peak."** Setting the time derivative to zero puts the density peak at $t=L/(\sqrt2\,a)$ and the flux peak at $t=\sqrt{2/5}\,L/a$. The corresponding speeds, $\sqrt{4kT/m}$ and $\sqrt{5kT/m}$, both differ from the peak of $I(v)$.

**On "find the oven temperature."** These fluorescence signals $S$, in arbitrary units and with background removed, were made up for this exercise and rounded:

| $t$ (ms) | $S$ |
|---|---|
| 0.20 | 712 |
| 0.25 | 1002 |
| 0.30 | 981 |
| 0.40 | 601 |
| 0.50 | 343 |

Given are $L=$ 200 ± 1 mm, $m=$ 69.723 amu for every atom, and independent relative standard errors $\sigma=$ 0.02 in $S$. Errors in $t$ and $m$ are set to zero. With $\tau=1$ ms, $x=(\tau/t)^2$ and $y=\ln(S/x^2)$, the density law becomes a line:

$$y=C-\beta x,\qquad \beta=\frac{mL^2}{2kT\tau^2}.$$

Unweighted least squares, with $d_i=x_i-\bar x$ and $D=\sum d_i^2$, gives

$$\beta=-\frac1D\sum_i d_iy_i=0.140,\qquad T=\frac{mL^2}{2k\beta\tau^2}=1201\ \text{K}.$$

**On "the error follows."** To first order $\delta y_i=\delta S_i/S_i$, so $\delta\beta=-\sum d_i\,\delta y_i/D$. Independence gives $\sigma_\beta=\sigma/\sqrt D$. Because $\delta T/T=2\,\delta L/L-\delta\beta/\beta$, independent errors in $L$ and $S$ combine as

$$\frac{\sigma_T}{T}=\sqrt{\left(\frac{2\sigma_L}{L}\right)^2+\left(\frac{\sigma}{\beta\sqrt D}\right)^2}.$$

The two terms under the root are the squares of 1.0 % and 0.85 %, so $\sigma_T=$ 16 K.

**On "flux or density detector."** Fitting $\ln(St^5)$ instead, as if the detector measured flux, would return 923 K. The wrong power of $t$ shifts the result by more than ten times $\sigma_T$.

**On "what the beam delivers."** The inferred $T$ gives a most probable speed in the flux of 655 m/s, a mean speed of 711 m/s and a mean energy of 0.207 eV. The energy has the relative error of $T$; the speeds, proportional to $\sqrt T$, have half of it.